Dear colleague,

A staircase that exposes all $N$ levels of a stack can be formed with $m$ masks if and only if
\begin{equation}
N\le\prod_{i=1}^{m}(t_i+2),
\label{main}
\end{equation}
where $t_i$ is the number of resist trims made on mask $i$. I first state the idealised process, then bound the number of levels for any choice of etch depths, and finally give you etch depths and resist edges that reach the bound. Setting every $t_i$ to zero yields the mask count without trimming.

\section*{Premises and conventions}

\textbf{Stack.} There are $N$ pairs, each made of a conductor on top of an insulator, numbered $n=0,1,\dots,N-1$ from the top down. A stop layer lies beneath them. Level $n$ is exposed at a location where precisely $n$ pairs have been removed. The top level, $n=0$, therefore counts as a level and needs no etching.

\textbf{Etch.} Each etch removes a preset whole number of pairs wherever resist is absent, whatever depth has been reached there before. It removes nothing under resist. If the pairs run out, it halts on the stop layer.

\textbf{Mask.} One mask means one coat of resist, patterned once. You etch, trim, etch again, and so on, finishing with an etch. Mask $i$ thus has $t_i$ trims and $t_i+1$ etches. Each trim moves every resist edge back by the same distance $s$, so that after $j$ trims resist remains at those points whose distance from the initially bare area exceeds $js$. The resist is thick enough to last until the final etch of its mask, and is then stripped.

\textbf{Layout.} Resist edges can be placed where the design asks, masks are aligned without error, and there is enough area for the pads. All locations considered lie off the resist edges themselves.

\section*{What one mask can do}

Label the etches of mask $i$ by $j=0,1,\dots,t_i$, where etch $j$ follows $j$ trims. Trimming removes resist and never restores it. A location that is bare at one etch is therefore bare at all later etches of the same mask.

Let $q_i$ be the label of the first etch at which the location is bare, and put $q_i=t_i+1$ if it stays covered throughout. The location then receives etches $q_i,q_i+1,\dots,t_i$. Their number is
\begin{equation}
a_i=t_i+1-q_i .
\label{digit}
\end{equation}
Since $q_i$ can be any whole number from $0$ to $t_i+1$, so can $a_i$. One mask hence offers
\begin{equation}
r_i=t_i+2
\label{radix}
\end{equation}
different histories: $t_i+1$ of them include at least one etch, and one includes none. The location that stays covered supplies the extra choice. For a mask without trims, (\ref{radix}) gives the two choices ``etched'' and ``not etched''.

\section*{The upper bound}

Let etch $j$ of mask $i$ remove $d_{ij}$ pairs. These numbers may differ from etch to etch. As long as the stop layer is not reached, the removals add up to
\begin{equation}
D=\sum_{i=1}^{m}\sum_{j=q_i}^{t_i}d_{ij},
\label{depth}
\end{equation}
where the inner sum is zero for $q_i=t_i+1$. With the stop layer included, the number of pairs removed is $\min(D,N)$.

In either case the depth is fixed by the list $(q_1,\dots,q_m)$. There are $r_1r_2\cdots r_m$ such lists, and one list cannot produce two depths. The number of different levels exposed is therefore at most
\begin{equation}
P=\prod_{i=1}^{m}r_i=\prod_{i=1}^{m}(t_i+2).
\label{capacity}
\end{equation}
This proves that (\ref{main}) is necessary. No assumption about the values $d_{ij}$ entered, so uneven etch depths cannot raise the bound.

\section*{Etch depths that reach the bound}

Two lists may give the same depth, in which case levels are lost. To prevent this, let all etches of mask $i$ remove the same number $u_i$ of pairs, with
\begin{equation}
u_1=1,\qquad u_{i+1}=r_i\,u_i .
\label{units}
\end{equation}
Equation (\ref{depth}) then becomes
\begin{equation}
D=\sum_{i=1}^{m}a_iu_i,\qquad 0\le a_i\le r_i-1 .
\label{mixed}
\end{equation}

I claim that the first $k$ masks produce each whole number from $0$ to $u_{k+1}-1$ once and once only. For $k=1$ the depths are $a_1=0,1,\dots,r_1-1$, and $u_2=r_1$, so the claim holds.

Suppose it holds for $k$. A given value of $a_{k+1}$ shifts the whole set of depths by $a_{k+1}u_{k+1}$. The shifted set fills the interval from $a_{k+1}u_{k+1}$ to $(a_{k+1}+1)u_{k+1}-1$. As $a_{k+1}$ runs from $0$ to $r_{k+1}-1$, these intervals join without gap or overlap and fill the range from $0$ to $r_{k+1}u_{k+1}-1=u_{k+2}-1$. The claim thus holds for $k+1$, and by induction for all $k$ up to $m$.

The greatest depth can be checked directly:
\begin{equation}
\sum_{i=1}^{m}(r_i-1)u_i=\sum_{i=1}^{m}(u_{i+1}-u_i)=u_{m+1}-1=P-1 .
\label{telescope}
\end{equation}
All $P$ depths from $0$ to $P-1$ are available, each from one list. If $N\le P$, you pick the lists that belong to $n=0,\dots,N-1$.

To find the list for level $n$, split (\ref{mixed}) at mask $i$. The terms of the earlier masks sum to at most $u_i-1$, while those of the later masks sum to $u_{i+1}H$ with a whole number $H$. Division by $u_i$ and rounding down gives $\lfloor n/u_i\rfloor=a_i+r_iH$. Division by $u_{i+1}$ and rounding down gives $\lfloor n/u_{i+1}\rfloor=H$. Hence
\begin{equation}
a_i=\left\lfloor\frac{n}{u_i}\right\rfloor-r_i\left\lfloor\frac{n}{u_{i+1}}\right\rfloor .
\label{digits}
\end{equation}

\section*{Resist edges that deliver these etches}

It remains to show that trimming can give every pad its own list, and that each exposed conductor stays connected to the memory array. Let the array lie towards negative $y$, and assign one column along $y$ to each level. The pad of level $n$ occupies $0<y<s$ in a strip of width $w$ along the middle of its column. Let $T$ be the largest of the $t_i$, and make each column $w+2Ts$ wide.

For mask $i$, resist initially covers the column of level $n$ up to
\begin{equation}
Y_{n,i}=(t_i+1-a_i)\,s=q_i\,s ,
\label{edge}
\end{equation}
with $a_i$ taken from (\ref{digits}). The area beyond this edge is bare. Outside the columns, too, resist covers all points with $y<0$.

Points inside the central strip are farther than $Ts$ from every other column. At most $T$ trims are made, so bare areas in other columns do not uncover these points. In the strip the edge is straight, and after $j$ trims it stands at
\begin{equation}
y=(q_i-j)\,s .
\label{moving}
\end{equation}
For $j\le q_i-1$ the edge is at $y\ge s$ and the pad is fully covered. For $j\ge q_i$ it is at $y\le0$ and the pad is fully bare. The pad receives etches $q_i,\dots,t_i$, which are $a_i$ in number, as required by (\ref{digit}). Summed over the masks, $n$ pairs are removed from it, and level $n$ is exposed.

Now follow the strip from the pad towards the array. The edge in (\ref{moving}) arrives later, or not at all, as $y$ decreases. Under each mask the number of etches therefore does not increase along this path, and neither does the total depth. At most $n$ pairs are missing anywhere on it, so conductor $n$ is unbroken.

Initially no area at $y<0$ is bare. Points with $y<-Ts$ are then farther than $Ts$ from all bare areas and remain covered under every mask. The stack there keeps all its pairs, and conductor $n$ runs from its pad into the array. This completes the proof that (\ref{main}) is sufficient.

\section*{The number of masks}

Let every mask have the same number $t$ of trims, and write $r=t+2$. Condition (\ref{main}) reads $r^m\ge N$. Taking logarithms and dividing by $\ln r$, which is positive because $r>1$, gives the smallest number of masks for $N\ge2$:
\begin{equation}
m_{\min}(t)=\left\lceil\frac{\ln N}{\ln(t+2)}\right\rceil .
\label{minimum}
\end{equation}
Without trimming, $t=0$ and
\begin{equation}
m_{\min}(0)=\left\lceil\log_2N\right\rceil .
\label{binary}
\end{equation}
For evaluation I use an equivalent form. Both $r^m$ and $N$ are whole numbers, so $r^m\ge N$ means the same as $r^m>N-\frac12$. The smallest such $m$ is
\begin{equation}
m_{\min}(t)=1+\left\lfloor\frac{\ln(N-\frac12)}{\ln(t+2)}\right\rfloor ,
\label{floorform}
\end{equation}
which avoids rounding trouble when $N$ is a power of $r$.

\section*{Your stack: 128 levels, 7 trims per mask}

Each mask offers $r=7+2=9$ choices. Two masks give at most $81$ levels, which is fewer than $128$. Three give up to $729$, which is enough. Equation (\ref{floorform}) accordingly returns
\begin{equation}
m_{\min}=3
\end{equation}
masks, against $7$ without trimming.

By (\ref{units}), each etch removes $1$ pair under the first mask, $9$ pairs under the second and $81$ pairs under the third. The deepest level is $n=127$. From (\ref{digits}) its pad needs $a_1=1$, $a_2=5$ and $a_3=1$, and the sum confirms the depth:
\begin{equation}
1\times1+5\times9+1\times81=127.
\end{equation}

Since $a_3$ does not exceed $1$ for any of your levels, the third mask can do its work with a single etch. You may drop all its trims: by (\ref{capacity}) the three masks then still provide $9\times9\times2=162$ levels, more than the $128$ you need.